\section{The problem}

The random-phase approximation (RPA) makes the correlation energy of an atom too negative. The RPA+ method adds a local estimate of the missing part,
\begin{equation}
E_c^{\rm RPA+}=E_c^{\rm RPA}+\Delta E,\qquad
\Delta E=\int n\,\delta\,d^3r,\qquad
\delta=\varepsilon_c-\varepsilon_c^{\rm RPA}.
\label{plus}
\end{equation}
Here $n(\mathbf r)$ is the electron density. The functions $\varepsilon_c$ and $\varepsilon_c^{\rm RPA}$ are correlation energies per electron of the uniform electron gas, the first complete and the second in RPA. They are taken at the local radius $r_s=(3/4\pi n)^{1/3}$. The correction is called short-range because it is meant to repair the description of electrons close to each other.

Evaluate $\Delta E$ for H and He, and decide whether it cancels most, meaning more than half, of the overcorrelation
\begin{equation}
D=E_c^{\rm exact}-E_c^{\rm RPA}.
\end{equation}

Hartree atomic units are used. RPA means direct RPA, with no exchange in the interaction kernel, evaluated on exact-exchange Kohn--Sham orbitals. Intermediate energies carry five decimals so that the arithmetic can be followed; sums may differ by one in the last digit because unrounded numbers were combined.

\section{A tempting solution}

Take hydrogen first. Its density and local radius are
\begin{equation}
n=\frac{e^{-2r}}{\pi},\qquad
r_s(r)=\left(\frac{3}{4\pi n}\right)^{1/3}=\left(\frac34\right)^{1/3}e^{2r/3}.
\label{hdens}
\end{equation}
The ground-state energy is a functional of the density, so it seems enough to insert this density into the energies of the ordinary, unpolarized gas. With the gas energies obtained below, numerical integration gives $\Delta E=0.01638$ hartree. The RPA correlation energy of H, also calculated below, is $-0.02083$ hartree. Hence
\begin{equation}
E_c^{\rm RPA+}=-0.02083+0.01638=-0.00445\ \text{hartree}.
\end{equation}
The exact value is zero, since one electron has nothing to be correlated with. About 79\% of the error is gone, and the answer looks sound.

\section{Where it fails}

That the exact energy is a functional of $n$ does not mean that a local function of $n$ can recognize the spin state. The unpolarized gas has $n_\uparrow=n_\downarrow=n/2$. Hydrogen has $n_\uparrow=n$ and $n_\downarrow=0$. The gas that matches it locally has polarization
\begin{equation}
\zeta=\frac{n_\uparrow-n_\downarrow}{n}=1,
\end{equation}
whereas helium, with two paired electrons, has $\zeta=0$. The first solution therefore subtracts the RPA error of a gas with two spin species from an atom with one.

The gas energies show why the fault is hard to see. At $r_s=1$ the RPA energy per electron is $-0.0788$ hartree for $\zeta=0$ and $-0.0519$ hartree for $\zeta=1$, a large change. The difference $\delta$ merely moves from $0.0190$ to $0.0203$ hartree. The wrong gas gives a plausible correction because most of its error drops out of the difference.

The correct solution needs the RPA energy of each atom, $\delta$ at both polarizations, and the exact correlation energies.

\section{RPA energy of an atom with one occupied orbital}

\subsection{From the response function to a matrix}

Let $v$ be the Coulomb interaction and $\chi_0(iu)$ the density response of the Kohn--Sham system at imaginary frequency. At interaction strength $\lambda$, RPA sets $\chi_\lambda=(1-\lambda\chi_0v)^{-1}\chi_0$. The adiabatic-connection formula for the correlation energy is
\begin{equation}
E_c=-\frac1{2\pi}\int_0^1d\lambda\int_0^\infty du\,
{\rm Tr}\,[v(\chi_\lambda-\chi_0)].
\end{equation}
Since $\int_0^1d\lambda\,{\rm Tr}[(1-\lambda\chi_0v)^{-1}\chi_0v]=-{\rm Tr}\ln(1-\chi_0v)$,
\begin{equation}
E_c^{\rm RPA}=\frac1{2\pi}\int_0^\infty du\,
{\rm Tr}\,[\ln(1-\chi_0v)+\chi_0v].
\label{rpa}
\end{equation}

Both atoms have $N$ electrons in one $1s$ orbital, with $N=1$ for H and $N=2$ for He. Let $a$ label the empty orbitals, chosen real, with excitation energy $\Delta_a=\epsilon_a-\epsilon_{1s}$ and transition density $\rho_a=\phi_{1s}\phi_a$. First-order perturbation theory gives each transition the factor
\begin{equation}
\frac1{iu-\Delta_a}-\frac1{iu+\Delta_a}
=-\frac{2\Delta_a}{\Delta_a^2+u^2}\equiv-d_a^2 .
\label{factor}
\end{equation}
Each occupied spin contributes once, so
\begin{equation}
\chi_0(\mathbf r,\mathbf r';iu)=-N\sum_a d_a^2\,\rho_a(\mathbf r)\rho_a(\mathbf r').
\end{equation}
This factor $N$ is where the atomic calculation knows the spin state. Define
\begin{equation}
K_{ab}=\iint\frac{\rho_a(\mathbf r)\rho_b(\mathbf r')}{|\mathbf r-\mathbf r'|}\,d^3r\,d^3r',
\qquad M_{ab}=N\,d_aK_{ab}d_b .
\end{equation}
Then ${\rm Tr}(\chi_0v)^k=(-1)^k\,{\rm Tr}\,M^k$ for every $k$. With $m_i(u)$ the eigenvalues of $M$, (\ref{rpa}) becomes
\begin{equation}
E_c^{\rm RPA}=\frac1{2\pi}\int_0^\infty du\sum_i[\ln(1+m_i)-m_i].
\label{eig}
\end{equation}
The Coulomb interaction is positive, so $m_i\ge0$, and $\ln(1+m)<m$ for $m>0$. The RPA correlation energy is therefore negative even for $N=1$. The electron of H responds to the field of its own density fluctuation, and no exchange term in the kernel removes this.

\subsection{Angular momentum}

Write an orbital as $u_{nl}(r)Y_{lm}/r$. In the multipole expansion of $1/|\mathbf r-\mathbf r'|$, the component $l$ carries $4\pi/(2l+1)$. The two factors $Y_{00}=1/\sqrt{4\pi}$ of the $1s$ orbital supply $1/4\pi$. Thus
\begin{equation}
K^{(l)}_{nn'}=\frac1{2l+1}\iint
u_{1s}u_{nl}(r)\,\frac{r_<^l}{r_>^{l+1}}\,u_{1s}u_{n'l}(r')\,dr\,dr' ,
\end{equation}
where $r_<$ and $r_>$ are the smaller and larger of $r,r'$. Different $l,m$ do not mix, and the $2l+1$ values of $m$ contribute equally.

\subsection{Potentials and numbers}

For H the potential is $-1/r$. For He the Hartree potential $v_H$ comes from both electrons. Exact exchange removes the action of each electron on itself, which is half of $v_H$, so
\begin{equation}
v_s=-\frac2r+\frac{v_H}{2}.
\end{equation}
This is also the potential in the Hartree--Fock equation for the occupied orbital, so the He density used here is the Hartree--Fock density.

The radial equations were solved on a finite-element grid reaching 25 bohr, self-consistently for He, and the frequency integral was done by Gauss quadrature. Channels up to $l=10$ were summed. The rest was estimated by continuing the $l=10$ term as $(l+\tfrac12)^{-4}$, an assumed form whose total effect is below $0.0001$ hartree. The contributions, in hartree, are:
\begin{center}
\begin{tabular}{lrr}
 & H & He\\
$l=0$ & $-0.00616$ & $-0.02920$\\
$l=1$ & $-0.01179$ & $-0.04350$\\
$l=2$ & $-0.00191$ & $-0.00717$\\
$l=3$ to $10$ & $-0.00094$ & $-0.00354$\\
$l>10$ & $-0.00002$ & $-0.00008$\\
$E_c^{\rm RPA}$ & $-0.02083$ & $-0.08349$
\end{tabular}
\end{center}

\section{The uniform gas}

\subsection{RPA without polarization}

For $\zeta=0$ the states below $k_F$ are filled with both spins. Applying (\ref{factor}) to the transition $\mathbf k\to\mathbf k+\mathbf q$, with $\Delta=q^2/2+\mathbf k\cdot\mathbf q$, gives
\begin{equation}
\chi_0(q,iu)=-2\int_{k<k_F}\frac{d^3k}{(2\pi)^3}\,\frac{2\Delta}{\Delta^2+u^2}.
\end{equation}
Transitions into filled states may be included, because they cancel in pairs when the two states are exchanged and $\Delta$ changes sign.

Set $x=q/2k_F$, $\nu=u/(qk_F)$, $a=x+i\nu$, and let $z$ be the component of $\mathbf k/k_F$ along $\mathbf q$. Then $\Delta=qk_F(x+z)$. A slice of the unit sphere at $z$ has area $\pi(1-z^2)$, so
\begin{equation}
\chi_0=-\frac{k_F^2}{2\pi^2q}\,{\rm Re}\int_{-1}^1\frac{1-z^2}{z+a}\,dz .
\end{equation}
Using $1-z^2=(a-z)(a+z)+1-a^2$, the integral is elementary. With $q=2k_Fx$,
\begin{align}
\chi_0&=-\frac{k_F}{2\pi^2}B,\\
B&=\frac1{2x}{\rm Re}\left[2a+(1-a^2)\ln\frac{a+1}{a-1}\right].
\end{align}
The interaction is $v=4\pi/q^2=\pi/(k_F^2x^2)$. Hence
\begin{equation}
y\equiv-v\chi_0=\frac{B}{2\pi k_Fx^2}.
\end{equation}

In (\ref{rpa}) the trace per unit volume is $\int d^3q/(2\pi)^3$. Dividing by $n=k_F^3/3\pi^2$,
\begin{equation}
\varepsilon_c^{\rm RPA}=\frac1n\,\frac1{4\pi^3}\int q^2dq\int du\,[\ln(1+y)-y].
\end{equation}
Now $du=qk_F\,d\nu$ and $q^3dq=16k_F^4x^3dx$. The prefactor is $16k_F^5/(4\pi^3n)=12k_F^2/\pi$, so
\begin{equation}
\varepsilon_c^{\rm RPA}(r_s,0)=\frac{12k_F^2}{\pi}
\int_0^\infty\!dx\int_0^\infty\!d\nu\,x^3[\ln(1+y)-y],
\label{gas}
\end{equation}
with $k_F=(9\pi/4)^{1/3}/r_s$. The double integral was evaluated by Gauss quadrature.

\subsection{RPA with full polarization}

Remove one spin at fixed $k_F$. The response and the density are both halved, so $y\to y/2$ and the prefactor doubles to $24k_F^2/\pi$. With $k'=2k_F$,
\begin{equation}
\frac y2=\frac{B}{2\pi k'x^2},\qquad
\frac{24k_F^2}{\pi}=\frac12\,\frac{12k'^2}{\pi}.
\end{equation}
The polarized energy is half the unpolarized one at Fermi wave number $k'$. At given $r_s$ the polarized gas has $k_F=2^{1/3}(9\pi/4)^{1/3}/r_s$, hence $k'=2^{4/3}(9\pi/4)^{1/3}/r_s$, and
\begin{equation}
\varepsilon_c^{\rm RPA}(r_s,1)=\tfrac12\,\varepsilon_c^{\rm RPA}(r_s/2^{4/3},0).
\end{equation}

\subsection{The complete energy}

The complete $\varepsilon_c$ has no such closed route. The Perdew--Wang parametrization, which represents quantum Monte Carlo energies of the gas, is
\begin{equation}
\varepsilon_c=-2A(1+\alpha r_s)\ln\!\left[1+\frac{1}{2A\sum_{j=1}^4\beta_jr_s^{j/2}}\right].
\label{pw}
\end{equation}
For $\zeta=0$: $A=0.0310907$, $\alpha=0.21370$, $\beta_j=7.5957$, $3.5876$, $1.6382$, $0.49294$. For $\zeta=1$: $A=0.01554535$, $\alpha=0.20548$, $\beta_j=14.1189$, $6.1977$, $3.3662$, $0.62517$. The resulting energies in hartree are:
\begin{center}
\begin{tabular}{ccrrr}
$r_s$ & $\zeta$ & $\varepsilon_c$ & $\varepsilon_c^{\rm RPA}$ & $\delta$\\
0.5 & 0 & $-0.0766$ & $-0.0973$ & 0.0207\\
0.5 & 1 & $-0.0402$ & $-0.0619$ & 0.0217\\
1 & 0 & $-0.0598$ & $-0.0788$ & 0.0190\\
1 & 1 & $-0.0316$ & $-0.0519$ & 0.0203\\
2 & 0 & $-0.0448$ & $-0.0618$ & 0.0170\\
2 & 1 & $-0.0239$ & $-0.0424$ & 0.0185\\
5 & 0 & $-0.0282$ & $-0.0425$ & 0.0143\\
5 & 1 & $-0.0154$ & $-0.0310$ & 0.0155
\end{tabular}
\end{center}
Between $r_s=0.5$ and $5$ at $\zeta=0$, $\varepsilon_c$ falls in size by a factor of 2.7 and $\varepsilon_c^{\rm RPA}$ by 2.3, but $\delta$ by 1.5.

\section{The corrected answer}

\subsection{Hydrogen}

With (\ref{hdens}) and $\zeta=1$,
\begin{equation}
\Delta E_{\rm H}=\int_0^\infty4r^2e^{-2r}\,\delta(r_s(r),1)\,dr .
\end{equation}
The two parts of $\delta$ integrate to $-0.02218$ hartree for the complete gas energy and $-0.03995$ hartree for RPA. Their difference is $\Delta E_{\rm H}=0.01776$ hartree. The weight $4r^2e^{-2r}$ integrates to one, so this is an average of $\delta$, and it lies between the tabulated values at $r_s=2$ and $5$. Since $E_c^{\rm exact}=0$,
\begin{align}
D_{\rm H}&=0.02083\ \text{hartree}=0.567\ \text{eV},\\
E_c^{\rm RPA+}&=-0.02083+0.01776=-0.00307\ \text{hartree},\\
\Delta E_{\rm H}/D_{\rm H}&=0.01776/0.02083=0.85 .
\end{align}
The remaining error is $-0.083$ eV. The unpolarized gas left $-0.00445$ hartree, nearly half as much again.

\subsection{Helium}

The reference is $E_c^{\rm exact}=E_{\rm exact}-E_{\rm HF}$. The grid calculation gives $E_{\rm HF}=-2.86168$ hartree. The exact energy was approached with the Ritz variational principle and the Hylleraas function
\begin{equation}
\psi=e^{-1.8s}\sum_{i+j+k\le4}c_{ijk}\,s^it^ju^k ,
\end{equation}
where $s=r_1+r_2$, $t=r_2-r_1$, $u=|\mathbf r_1-\mathbf r_2|$ and $j$ is even, as the singlet requires. The nucleus is fixed and relativity is neglected. These 22 terms give $-2.90370$ hartree, which is $0.00007$ hartree below the result of the 13 terms with $i+j+k\le3$. It is an upper bound, but the small gain suggests that what is missing does not matter here. The estimate is
\begin{equation}
E_c^{\rm exact}\approx-2.90370+2.86168=-0.04202\ \text{hartree}.
\end{equation}

With $\zeta=0$ and the Hartree--Fock density, the local energies are $-0.11245$ hartree for the complete gas and $-0.14930$ hartree for RPA. Therefore
\begin{align}
\Delta E_{\rm He}&=-0.11245+0.14930=0.03685\ \text{hartree},\\
D_{\rm He}&=-0.04202+0.08349=0.04147\ \text{hartree},\\
E_c^{\rm RPA+}&=-0.08349+0.03685=-0.0466\ \text{hartree},\\
\Delta E_{\rm He}/D_{\rm He}&=0.03685/0.04147=0.89 .
\end{align}
In electronvolts, the correction of 1.003 removes most of an overcorrelation of 1.129 and leaves an error of $-0.126$. The answer to the question is yes for both atoms.

\section{Why two poor local energies give a useful difference}

Used alone, the complete local energy gives H a correlation energy of $-0.0222$ hartree, no better than RPA. For He it gives $-0.1125$ hartree, more than twice the reference. To see how such energies can help, let $E_c^{\rm loc}$ and $E_c^{\rm RPA,loc}$ be the two local integrals, so that $\Delta E=E_c^{\rm loc}-E_c^{\rm RPA,loc}$. Rearranging (\ref{plus}),
\begin{equation}
E_c^{\rm RPA+}-E_c^{\rm exact}
=\left(E_c^{\rm RPA}-E_c^{\rm RPA,loc}\right)
-\left(E_c^{\rm exact}-E_c^{\rm loc}\right).
\end{equation}
Each bracket is what a local approximation misses, first within RPA and then in the complete theory. In hartree,
\begin{align}
\text{H:}\quad&0.01912-0.02218=-0.0031,\\
\text{He:}\quad&0.06581-0.07043=-0.0046.
\end{align}
The local approximation makes nearly the same error twice, and RPA+ keeps the small difference. The method works where these two errors are close. Nothing in the derivation guarantees that, so the result for H and He is not a theorem about other systems.

Hydrogen-like ions of nuclear charge $Z$ show the contrast in a limit. Excitation energies scale as $Z^2$ and Coulomb integrals as $Z$. With $u$ also scaled by $Z^2$, the eigenvalues $m_i$ scale as $1/Z$. For large $Z$, $\ln(1+m)-m\approx-m^2/2$, and (\ref{eig}) scales as $Z^2\cdot Z^{-2}$: the RPA error tends to a constant. The complete local energy behaves differently. For small $r_s$, (\ref{pw}) becomes $A\ln r_s$ plus a constant, and $r_s\propto1/Z$, so it falls without limit as $-A\ln Z$. In this nonrelativistic limit a local correlation energy cannot stand alone, even for one electron.

The one-electron case also marks a limit of RPA+. Exactness for H would require $\Delta E=-E_c^{\rm RPA}$, and an average of gas energies has no reason to satisfy this. The residual $-0.0031$ hartree is a self-interaction error that the correction reduces but does not remove.

Finally, the correction per electron is $0.0178$ hartree in H and $0.0184$ hartree in He. Where $\delta$ varies this little, $\Delta E$ is nearly proportional to the number of electrons. In a process that conserves this number, most of $\Delta E$ then drops out of the energy difference. A large improvement in total energies is thus no evidence of an equal improvement in reaction or binding energies.
